# First Failure Among Many Interconnect Lines with Lognormal Lifetimes: a numerical check

```python
# Result under test: for N independent lines with lognormal lifetimes,
#   (median first-failure time)/(single-line median) = exp(-sigma*x),
# where the upper normal tail Q(x) equals q = 1 - 2**(-1/N).
# sigma: standard deviation of the natural logarithm of one lifetime.
# For N = 1e6 and sigma = 0.3 the ratio is claimed to be roughly 0.23.
# The example is an Al interconnect; neglected effects are sized separately.
import numpy as np
import mpmath as mp
from scipy import constants
from scipy.optimize import brentq
from scipy.special import ndtr, ndtri, log_ndtr

N = 1_000_000
sigma = 0.3
q = -np.expm1(-np.log(2.0) / N)
x = -ndtri(q)
ratio = np.exp(-sigma * x)

# Device survival from direct integration of the lognormal density.
mp.mp.dps = 30


def lifetime_density(t):
    return mp.exp(-(mp.log(t) / sigma) ** 2 / 2) / (
        t * sigma * mp.sqrt(2 * mp.pi))


# Below 0.001 of the median the omitted probability is negligible.
failed = mp.quad(lifetime_density, [0.001, 0.05, 0.1, 0.15, 0.2, ratio])
device_survival = float((1 - failed) ** N)
assert abs(device_survival - 0.5) < 1e-8
assert abs(q * N / np.log(2.0) - 1) < np.log(2.0) / N

# Elementary bounds on the normal tail, checked against quadrature.


def tail_bounds(u):
    leading = np.exp(-u * u / 2) / (np.sqrt(2 * np.pi) * u)
    return leading * (1 - u**-2), leading * (1 - u**-2 + 3 * u**-4)


def normal_density(u):
    return mp.exp(-u * u / 2) / mp.sqrt(2 * mp.pi)


x_low, x_high = 4.82, 4.83
for point in (3.0, x_low, x_high):
    tail = float(mp.quad(normal_density, [point, point + 1, point + 3, 20]))
    lower, upper = tail_bounds(point)
    assert lower < tail < upper
low_point_bound = tail_bounds(x_low)[0]
high_point_bound = tail_bounds(x_high)[1]
assert low_point_bound > q > high_point_bound
ratio_low, ratio_high = np.exp(-sigma * x_high), np.exp(-sigma * x_low)
assert ratio_low < ratio < ratio_high

# Direct simulation, without using the quantile formula.
rng = np.random.default_rng(2718)
device_count = 200
first_all = np.empty(device_count)
first_half = np.empty(device_count)
for device in range(device_count):
    lifetimes = rng.lognormal(0.0, sigma, N)
    first_half[device] = lifetimes[:N // 2].min()
    first_all[device] = min(first_half[device], lifetimes[N // 2:].min())
simulated_ratio = np.median(first_all)
# The sampling error of the log median is about 0.006; allow five of these.
assert abs(np.log(simulated_ratio / ratio)) < 0.03

# Half of the lines immortal: only the other half compete to fail first.
half_ratio = np.exp(sigma * ndtri(-np.expm1(-np.log(2.0) / (N // 2))))
assert abs(np.log(np.median(first_half) / half_ratio)) < 0.03

# Part of the logarithmic variance is common to all lines in one device.
shared_fraction = 0.5
shared_sigma = sigma * np.sqrt(shared_fraction)
own_sigma = sigma * np.sqrt(1 - shared_fraction)
grid = np.linspace(-8, 8, 8001)
weights = np.exp(-grid**2 / 2)
weights /= weights.sum()


def shared_survival(log_time):
    z = (log_time - shared_sigma * grid) / own_sigma
    return np.sum(weights * np.exp(N * log_ndtr(-z)))


shared_ratio = np.exp(brentq(lambda y: shared_survival(y) - 0.5, -4, 0))
own_log_first = np.log(first_all) * own_sigma / sigma
shared_draws = shared_sigma * rng.standard_normal((2000, device_count))
shared_simulated = np.exp(np.median(own_log_first + shared_draws))
assert abs(np.log(shared_simulated / shared_ratio)) < 0.03

# Al example: rough typical material values and chosen operating values.
single_median = 40.0       # years
temperature = 373.0        # K
activation = 0.6           # eV
current_density = 0.5      # MA/cm2
line_length = 200.0        # micrometre
threshold_product = 1000.0  # A/cm
boltzmann = constants.k / constants.e  # eV/K
first_median = ratio * single_median
critical_length = threshold_product / (current_density * 1e6) * 1e4
assert line_length > critical_length

# Independent temperature differences between lines, full Arrhenius law.
temperature_spread = 3.0
line_temperatures = temperature + temperature_spread * grid
log_shift = activation / boltzmann * (
    1 / line_temperatures - 1 / temperature)


def mixed_failed_fraction(log_time):
    return np.sum(weights * ndtr((log_time - log_shift) / sigma))


temperature_ratio = np.exp(brentq(
    lambda y: np.log(mixed_failed_fraction(y) / q), -4, 0))
thermal_sigma = activation * temperature_spread / (
    boltzmann * temperature**2)
total_sigma = np.hypot(sigma, thermal_sigma)
linear_temperature_ratio = np.exp(-total_sigma * x)
# The linearized rule omits a log correction of somewhat under one percent.
assert abs(np.log(temperature_ratio / linear_temperature_ratio)) < 0.02

common_warming = 5.0
warming_factor = np.exp(activation / boltzmann * (
    1 / (temperature + common_warming) - 1 / temperature))

# Uncertainty of the shape parameter estimated from a small test.
sample_size = 30
sigma_error = sigma / np.sqrt(2 * (sample_size - 1))
sample_sigmas = np.std(
    sigma * rng.standard_normal((20000, sample_size)), axis=1, ddof=1)
# Allow for sampling noise and the finite-sample correction to the rule.
assert abs(np.std(sample_sigmas) / sigma_error - 1) < 0.04
ratio_wide = np.exp(-(sigma + sigma_error) * x)
ratio_narrow = np.exp(-(sigma - sigma_error) * x)

# Incubation time with the same median and the same slope at the median.
incubation = 0.2
incubation_sigma = sigma / (1 - incubation)


def incubation_lifetime(z):
    return incubation + (1 - incubation) * np.exp(incubation_sigma * z)


step = 1e-4
median_slope = (np.log(incubation_lifetime(step))
                - np.log(incubation_lifetime(-step))) / (2 * step)
assert abs(median_slope - sigma) < 1e-6
incubation_ratio = incubation_lifetime(-x)
plain_early = np.exp(-2 * sigma)
incubation_early = incubation_lifetime(-2.0)
assert abs(incubation_early / plain_early - 1) < 0.1
assert incubation_ratio / ratio > 1.3

print(f"Number of lines: {N:d} (dimensionless)")
print(f"Lognormal shape parameter: {sigma:.2f} (dimensionless)")
print(f"Failed fraction q at device median: {q:.5e} (dimensionless)")
print(f"Mean failed lines N*q: {N*q:.5f} (dimensionless)")
print(f"Lower tail bound at x={x_low:.2f}: {low_point_bound:.4e} (dimensionless)")
print(f"Upper tail bound at x={x_high:.2f}: {high_point_bound:.4e} (dimensionless)")
print(f"Normal quantile distance x: {x:.5f} (dimensionless)")
print(f"Exponent sigma*x: {sigma*x:.5f} (dimensionless)")
print(f"Ratio bracket: {ratio_low:.5f} to {ratio_high:.5f} (dimensionless)")
print(f"First-failure/single-line median: {ratio:.5f} (dimensionless)")
print(f"Device survival by density integral: {device_survival:.8f} (dimensionless)")
print(f"Simulated devices: {device_count:d} (dimensionless)")
print(f"Simulated median ratio: {simulated_ratio:.4f} (dimensionless)")
print(f"Al single-line median, chosen: {single_median:.1f} years")
print(f"Al median first failure: {first_median:.2f} years")
print(f"Operating temperature: {temperature:.0f} K")
print(f"Activation energy, rough: {activation:.1f} eV")
print(f"Current density: {current_density:.1f} MA/cm2")
print(f"Line length: {line_length:.0f} micrometre")
print(f"Threshold product, rough: {threshold_product:.0f} A/cm")
print(f"Threshold length: {critical_length:.1f} micrometre")
print(f"Ratio if half the lines are immortal: {half_ratio:.4f} (dimensionless)")
print(f"Shared fraction of log variance: {shared_fraction:.2f} (dimensionless)")
print(f"Ratio with shared variation: {shared_ratio:.4f} (dimensionless)")
print(f"Simulated ratio, shared variation: {shared_simulated:.4f} (dimensionless)")
print(f"Line temperature spread: {temperature_spread:.1f} K")
print(f"Added thermal log spread: {thermal_sigma:.4f} (dimensionless)")
print(f"Total log spread: {total_sigma:.4f} (dimensionless)")
print(f"Ratio with temperature spread: {temperature_ratio:.4f} (dimensionless)")
print(f"Linearized temperature ratio: {linear_temperature_ratio:.4f} (dimensionless)")
print(f"Common warming: {common_warming:.1f} K")
print(f"Common lifetime factor: {warming_factor:.4f} (dimensionless)")
print(f"First failure with common warming: {first_median*warming_factor:.2f} years")
print(f"Test sample size: {sample_size:d} lines")
print(f"Standard error of shape: {sigma_error:.4f} (dimensionless)")
print(f"Simulated error of shape: {np.std(sample_sigmas):.4f} (dimensionless)")
print(f"Ratio at shape plus error: {ratio_wide:.4f} (dimensionless)")
print(f"Ratio at shape minus error: {ratio_narrow:.4f} (dimensionless)")
print(f"Incubation/single-line median: {incubation:.2f} (dimensionless)")
print(f"Shape after incubation: {incubation_sigma:.4f} (dimensionless)")
print(f"Ratio with incubation: {incubation_ratio:.4f} (dimensionless)")
print(f"Lifetime ratio at z=-2, plain law: {plain_early:.4f} (dimensionless)")
print(f"Lifetime ratio at z=-2, incubation: {incubation_early:.4f} (dimensionless)")
print("no test failed")
```

Running it gives:

```
Number of lines: 1000000 (dimensionless)
Lognormal shape parameter: 0.30 (dimensionless)
Failed fraction q at device median: 6.93147e-07 (dimensionless)
Mean failed lines N*q: 0.69315 (dimensionless)
Lower tail bound at x=4.82: 7.1434e-07 (dimensionless)
Upper tail bound at x=4.83: 6.8332e-07 (dimensionless)
Normal quantile distance x: 4.82697 (dimensionless)
Exponent sigma*x: 1.44809 (dimensionless)
Ratio bracket: 0.23480 to 0.23551 (dimensionless)
First-failure/single-line median: 0.23502 (dimensionless)
Device survival by density integral: 0.50000000 (dimensionless)
Simulated devices: 200 (dimensionless)
Simulated median ratio: 0.2354 (dimensionless)
Al single-line median, chosen: 40.0 years
Al median first failure: 9.40 years
Operating temperature: 373 K
Activation energy, rough: 0.6 eV
Current density: 0.5 MA/cm2
Line length: 200 micrometre
Threshold product, rough: 1000 A/cm
Threshold length: 20.0 micrometre
Ratio if half the lines are immortal: 0.2451 (dimensionless)
Shared fraction of log variance: 0.50 (dimensionless)
Ratio with shared variation: 0.3566 (dimensionless)
Simulated ratio, shared variation: 0.3560 (dimensionless)
Line temperature spread: 3.0 K
Added thermal log spread: 0.1501 (dimensionless)
Total log spread: 0.3355 (dimensionless)
Ratio with temperature spread: 0.1993 (dimensionless)
Linearized temperature ratio: 0.1980 (dimensionless)
Common warming: 5.0 K
Common lifetime factor: 0.7812 (dimensionless)
First failure with common warming: 7.34 years
Test sample size: 30 lines
Standard error of shape: 0.0394 (dimensionless)
Simulated error of shape: 0.0391 (dimensionless)
Ratio at shape plus error: 0.1943 (dimensionless)
Ratio at shape minus error: 0.2842 (dimensionless)
Incubation/single-line median: 0.20 (dimensionless)
Shape after incubation: 0.3750 (dimensionless)
Ratio with incubation: 0.3309 (dimensionless)
Lifetime ratio at z=-2, plain law: 0.5488 (dimensionless)
Lifetime ratio at z=-2, incubation: 0.5779 (dimensionless)
no test failed
```
